# Overtone and combination-band anharmonicity of two strongly coupled identical carbonyl stretches: a numerical check

```python
"""Two identical anharmonic carbonyl stretches a, b with exchange coupling J.

Result under test, for D << 4|J| and |J| << eps, to first order in D:
  2E(s)-E(2s) = 2E(d)-E(2d) = D/2   and   E(s)+E(d)-E(sd) = D
eps : local fundamental, D : local anharmonicity 2E(0->1)-E(0->2)
s, d: in-phase and out-of-phase normal modes (s is the upper one for J > 0)
X   : intersite anharmonicity, energy -X*n_a*n_b
mis : difference of the two local fundamentals
Energies are in cm^-1. A positive shift means a lowered two-quantum level.
"""
import numpy as np
from scipy import constants as const

DIM = 4
low = np.diag(np.sqrt(np.arange(1.0, DIM)), 1)
one = np.eye(DIM)
a, b = np.kron(low, one), np.kron(one, low)
na, nb = a.T @ a, b.T @ b
pair_op = a.T @ a.T @ a @ a + b.T @ b.T @ b @ b


def ladder_levels(eps, J, D, X=0.0, mis=0.0):
    """Six lowest levels of the model that conserves the number of quanta."""
    H = eps * (na + nb) + 0.5 * mis * (na - nb) + J * (a.T @ b + b.T @ a)
    H = H - 0.5 * D * pair_op - X * na @ nb
    return np.linalg.eigvalsh(H)[:6]


def shifts(E):
    """Shifts of the lower overtone, upper overtone and combination band."""
    f = E[1:3] - E[0]
    t = E[3:6] - E[0]
    return np.array([2 * f[0] - t[0], 2 * f[1] - t[2], f[0] + f[1] - t[1]])


def morse_local(eps, D, nbasis):
    """Levels and position matrix of one Morse oscillator on a sinc grid.

    The coordinate is reduced so that the harmonic part is w*(p^2+q^2)/2.
    """
    w = eps + D
    alpha = np.sqrt(D / w)
    step = 0.1
    q = np.arange(-9.0, 13.0, step)
    k = np.arange(len(q))
    diff = k[:, None] - k[None, :]
    safe = np.where(diff == 0, 1, diff)
    kin = np.where(diff == 0, np.pi**2 / 6, (-1.0) ** np.abs(diff) / safe**2)
    pot = (1 - np.exp(-alpha * q)) ** 2 / (2 * alpha**2)
    e, v = np.linalg.eigh(kin / step**2 + np.diag(pot))
    v = v[:, :nbasis]
    return w * e[:nbasis], v.T @ (q[:, None] * v)


def morse_pair(eps, J, D, nbasis):
    """Two Morse oscillators coupled by K*q1*q2, all terms kept."""
    e, Q = morse_local(eps, D, nbasis)
    K = J / Q[0, 1] ** 2
    I = np.eye(nbasis)
    H = np.kron(np.diag(e), I) + np.kron(I, np.diag(e)) + K * np.kron(Q, Q)
    E, V = np.linalg.eigh(H)
    parity = []
    for i in range(6):
        c = V[:, i].reshape(nbasis, nbasis)
        parity.append(np.sum(c * c.T))
    return E[:6], np.array(parity), e, Q, K


# Example: rough round values in the regime of a rhodium(I) dicarbonyl
eps, J, D, T, mis = 2050.0, 35.0, 25.0, 350.0, 10.0
first = np.array([D / 2, D / 2, D])

# Matrix elements between normal-mode states built from local operators
s_up, d_up = (a.T + b.T) / np.sqrt(2), (a.T - b.T) / np.sqrt(2)
vac = np.zeros(DIM**2)
vac[0] = 1.0
ss = s_up @ s_up @ vac / np.sqrt(2)
dd = d_up @ d_up @ vac / np.sqrt(2)
sd = s_up @ d_up @ vac
basis = np.array([ss, dd, sd])
V_normal = basis @ (-0.5 * D * pair_op) @ basis.T
V_derived = np.array([[-D/2, -D/2, 0], [-D/2, -D/2, 0], [0, 0, -D]])
assert np.allclose(V_normal, V_derived, atol=1e-10)

# Probability that one site holds both quanta
double_site = np.diag(0.5 * pair_op)
p_double = basis**2 @ double_site
assert np.allclose(p_double, [0.5, 0.5, 1.0], atol=1e-12)

# First-order coefficients from numerical derivatives of the levels
h = 0.01
slope = (shifts(ladder_levels(eps, J, h))
         - shifts(ladder_levels(eps, J, -h))) / (2 * h)
assert np.allclose(slope, [0.5, 0.5, 1.0], atol=1e-6)

# Closed levels against diagonalization, at weak and strong coupling
for Jt in (2.0, 35.0, 200.0):
    root = np.sqrt(4 * Jt**2 + D**2 / 4)
    closed = 2 * eps + np.array([-D / 2 - root, -D, -D / 2 + root])
    assert np.allclose(ladder_levels(eps, Jt, D)[3:], closed, atol=1e-8)
    assert abs(shifts(ladder_levels(eps, Jt, D)).sum() - 2 * D) < 1e-8

# Second-order part of the overtone shifts, and the uncoupled limit
rest = shifts(ladder_levels(eps, J, 1.0)) - np.array([0.5, 0.5, 1.0])
second_unit = 1.0 / (16 * J)
assert np.allclose(rest, [second_unit, -second_unit, 0], atol=1e-7)
weak = shifts(ladder_levels(eps, 0.001, D))
assert np.allclose(weak, [D, 0, D], atol=0.01)

# Unequal sites and intersite anharmonicity
S = 4 * J**2 / (4 * J**2 + mis**2)
slope_mis = (shifts(ladder_levels(eps, J, h, mis=mis))
             - shifts(ladder_levels(eps, J, -h, mis=mis))) / (2 * h)
assert np.allclose(slope_mis, [1 - S / 2, 1 - S / 2, S], atol=1e-6)
slope_X = (shifts(ladder_levels(eps, J, 0, X=h))
           - shifts(ladder_levels(eps, J, 0, X=-h))) / (2 * h)
assert np.allclose(slope_X, [0.5, 0.5, 0.0], atol=1e-6)

# Coordinate model: symmetry, convergence and the limiting ratios
E12, parity, e_loc, Q, K = morse_pair(eps, J, D, 12)
E8 = morse_pair(eps, J, D, 8)[0]
full = shifts(E12)
basis_change = np.max(np.abs(full - shifts(E8)))
assert np.allclose(parity, [1, -1, 1, 1, -1, 1], atol=1e-6)
assert basis_change < 0.01
D_morse = 2 * (e_loc[1] - e_loc[0]) - (e_loc[2] - e_loc[0])
assert abs(D_morse - D) < 1e-6
assert abs(e_loc[1] - e_loc[0] - eps) < 1e-6
D_small = 1e-4
limit = shifts(morse_pair(1.0, 2e-3, D_small, 12)[0]) / D_small
# the remaining corrections are of relative size D/(8J) and a few J/eps
assert np.allclose(limit, [0.5, 0.5, 1.0], rtol=0.03)

# Mean-position term as the source of the lowered mean overtone shift
X_eff = -K * (Q[1, 1] - Q[0, 0]) ** 2
mean_change = full[:2].mean() - D / 2
# neglected here: two-quantum position elements and second order in K
assert mean_change < 0 and abs(mean_change - X_eff / 2) < 0.3

# Numbers for the example
E = ladder_levels(eps, J, D)
exact = shifts(E)
to_meV = const.h * const.c * 100 / const.e * 1000
kT = const.k * T / (const.h * const.c * 100)
hot = np.exp(-(E[1:3] - E[0]) / kT)
mis_shift = shifts(ladder_levels(eps, J, D, mis=mis))

print(f"local fundamental eps            {eps:.1f} cm^-1")
print(f"coupling J                       {J:.1f} cm^-1")
print(f"local anharmonicity D            {D:.1f} cm^-1")
print(f"anharmonicity/gap D/(4J)         {D / (4 * J):.4f}")
print(f"fundamental d                    {E[1] - E[0]:.2f} cm^-1")
print(f"fundamental s                    {E[2] - E[0]:.2f} cm^-1")
print(f"level 2d, ladder model           {E[3] - E[0]:.2f} cm^-1")
print(f"level sd, ladder model           {E[4] - E[0]:.2f} cm^-1")
print(f"level 2s, ladder model           {E[5] - E[0]:.2f} cm^-1")
print(f"<2s|V|2s> from operators         {V_normal[0, 0]:.2f} cm^-1")
print(f"<2s|V|2d> from operators         {V_normal[0, 1]:.2f} cm^-1")
print(f"<sd|V|sd> from operators         {V_normal[2, 2]:.2f} cm^-1")
print(f"double-site probability 2s, sd   {p_double[0]:.3f}, {p_double[2]:.3f}")
for name, i in (("2d", 0), ("2s", 1), ("sd", 2)):
    print(f"slope of shift {name} with D        {slope[i]:.6f}")
for name, i in (("2d", 0), ("2s", 1), ("sd", 2)):
    print(f"shift {name}: first order, ladder   "
          f"{first[i]:.2f}, {exact[i]:.2f} cm^-1")
print(f"first-order overtone shift       {first[0] * to_meV:.3f} meV")
print(f"first-order combination shift    {first[2] * to_meV:.3f} meV")
print(f"second-order size D^2/(16J)      {D**2 * second_unit:.3f} cm^-1")
print(f"transition s->2s, ladder         {E[5] - E[2]:.2f} cm^-1")
print(f"transition s->sd, ladder         {E[4] - E[2]:.2f} cm^-1")
print(f"transition d->2d, ladder         {E[3] - E[1]:.2f} cm^-1")
print(f"transition d->sd, ladder         {E[4] - E[1]:.2f} cm^-1")
for Jt in (2.0, 35.0, 200.0):
    x = shifts(ladder_levels(eps, Jt, D))
    print(f"J={Jt:5.1f} cm^-1: shifts 2d, 2s, sd  "
          f"{x[0]:.2f}, {x[1]:.2f}, {x[2]:.2f} cm^-1")
print(f"Morse pair: fundamentals d, s    "
      f"{E12[1] - E12[0]:.2f}, {E12[2] - E12[0]:.2f} cm^-1")
print(f"Morse pair: shifts 2d, 2s, sd    "
      f"{full[0]:.2f}, {full[1]:.2f}, {full[2]:.2f} cm^-1")
print(f"Morse pair: change, basis 8->12  {basis_change:.1e} cm^-1")
print(f"Morse mean overtone minus D/2    {mean_change:.3f} cm^-1")
print(f"mean-position X, and X/2         {X_eff:.3f}, {X_eff / 2:.3f} cm^-1")
print(f"Morse limit shifts/D 2d, 2s, sd  "
      f"{limit[0]:.4f}, {limit[1]:.4f}, {limit[2]:.4f}")
print(f"site mismatch, factor S          {mis:.1f} cm^-1, {S:.4f}")
print(f"mismatch: shifts 2d, 2s, sd      "
      f"{mis_shift[0]:.2f}, {mis_shift[1]:.2f}, {mis_shift[2]:.2f} cm^-1")
print(f"source temperature, kT           {T:.0f} K, {kT:.1f} cm^-1")
print(f"Boltzmann factors of d, s        {hot[0]:.2e}, {hot[1]:.2e}")
print("done: every assertion held")
```

Printed output:

```
local fundamental eps            2050.0 cm^-1
coupling J                       35.0 cm^-1
local anharmonicity D            25.0 cm^-1
anharmonicity/gap D/(4J)         0.1786
fundamental d                    2015.00 cm^-1
fundamental s                    2085.00 cm^-1
level 2d, ladder model           4016.39 cm^-1
level sd, ladder model           4075.00 cm^-1
level 2s, ladder model           4158.61 cm^-1
<2s|V|2s> from operators         -12.50 cm^-1
<2s|V|2d> from operators         -12.50 cm^-1
<sd|V|sd> from operators         -25.00 cm^-1
double-site probability 2s, sd   0.500, 1.000
slope of shift 2d with D        0.500000
slope of shift 2s with D        0.500000
slope of shift sd with D        1.000000
shift 2d: first order, ladder   12.50, 13.61 cm^-1
shift 2s: first order, ladder   12.50, 11.39 cm^-1
shift sd: first order, ladder   25.00, 25.00 cm^-1
first-order overtone shift       1.550 meV
first-order combination shift    3.100 meV
second-order size D^2/(16J)      1.116 cm^-1
transition s->2s, ladder         2073.61 cm^-1
transition s->sd, ladder         1990.00 cm^-1
transition d->2d, ladder         2001.39 cm^-1
transition d->sd, ladder         2060.00 cm^-1
J=  2.0 cm^-1: shifts 2d, 2s, sd  21.62, 3.38, 25.00 cm^-1
J= 35.0 cm^-1: shifts 2d, 2s, sd  13.61, 11.39, 25.00 cm^-1
J=200.0 cm^-1: shifts 2d, 2s, sd  12.70, 12.30, 25.00 cm^-1
Morse pair: fundamentals d, s    2015.62, 2085.55 cm^-1
Morse pair: shifts 2d, 2s, sd    12.95, 10.06, 25.21 cm^-1
Morse pair: change, basis 8->12  9.7e-10 cm^-1
Morse mean overtone minus D/2    -0.999 cm^-1
mean-position X, and X/2         -1.940, -0.970 cm^-1
Morse limit shifts/D 2d, 2s, sd  0.4994, 0.4911, 1.0006
site mismatch, factor S          10.0 cm^-1, 0.9800
mismatch: shifts 2d, 2s, sd      13.89, 11.61, 24.50 cm^-1
source temperature, kT           350 K, 243.3 cm^-1
Boltzmann factors of d, s        2.53e-04, 1.90e-04
done: every assertion held
```
